# The Bias Field That Maximizes the Pyroelectric Response of a Paraelectric, part 2

A steady bias field makes a paraelectric plate pyroelectric, so that it can serve as a heat detector. The problem is which field gives the largest response at fixed temperature.

The polarization $P$ lies along the field $E$ inside the uniform, stress-free material. SI units are used, and $\varepsilon_0$ is the vacuum permittivity. The mean-field free energy density is

$$F(P;E,T)=\tfrac12 aP^2+\tfrac14 bP^4-EP, \tag{1}$$

with $a=a_0(T-T_0)$, $a_0>0$, and $b>0$ independent of temperature $T$. The paraelectric has $T>T_0$. Equilibrium gives the equation of state

$$\frac{\partial F}{\partial P}=aP+bP^3-E=0
\quad\Longrightarrow\quad E=aP+bP^3 . \tag{5}$$

The differential susceptibility is $\chi=(\partial P/\partial E)_T=1/(a+3bP^2)$, in units of a permittivity. The pyroelectric coefficient is $p=(\partial P/\partial T)_E$. Differentiating (5) at fixed $E$ gives

$$0=\frac{da}{dT}P+a\frac{\partial P}{\partial T}+3bP^2\frac{\partial P}{\partial T}
=a_0P+(a+3bP^2)\,p . \tag{8}$$

Hence $p=-a_0P\chi$, and for $P>0$

$$|p|=a_0\,\frac{P}{a+3bP^2}. \tag{10}$$

At fixed temperature $T>T_0$ this is largest at the values marked with a star:

$$P_*=\sqrt{\frac{a}{3b}},\qquad E_*=\frac43aP_*,\qquad
|p|_{\max}=\frac{a_0}{2\sqrt{3ab}}, \tag{25}$$

The peak over field is broad. The half-height fields are the two fields, one on each side of $E_*$, at which $|p|=|p|_{\max}/2$.

Applying the field without exchange of heat warms the plate from $T$ to $T_f$. With a constant zero-field heat capacity $C$ per volume,

$$C\ln\frac{T_f}{T}=\tfrac12a_0P^2(E,T_f)
\quad\Longrightarrow\quad
\Delta T\approx\frac{Ta_0P^2}{2C} \tag{28}$$

for a small rise $\Delta T=T_f-T$.

### A plate near room temperature

Take rough, round parameters in the regime of barium strontium titanate ceramic: a Curie constant of $1.0\times10^5$ K, $T_0=280$ K, an operating temperature of 300 K, and $b=2.0\times10^9$ V m$^5$/C$^3$. The Curie constant is defined by $\chi=\varepsilon_0C_{\rm W}/(T-T_0)$ at zero field. Comparing this with $\chi=1/a$ gives

$$a_0=\frac{1}{\varepsilon_0C_{\rm W}}=1.129\times10^6\ \text{V m/(C K)}, \tag{29}$$

$$a=20\ \text{K}\times a_0=2.259\times10^7\ \text{V m/C}. \tag{30}$$

The relative susceptibility at zero field is $10^5/20=5000$, so neglecting $\varepsilon_0$ beside $\chi$ is safe. From (25),

$$P_*=\sqrt{\frac{2.259\times10^7}{3\times2.0\times10^9}}
=0.0614\ \text{C/m}^2, \tag{31}$$

$$E_*=\tfrac43(2.259\times10^7)(0.0614)=1.85\times10^6\ \text{V/m}, \tag{32}$$

$$|p|_{\max}=\frac{a_0P_*}{2a}
=\frac{0.0614}{2\times20}=1.53\times10^{-3}\ \text{C/(m}^2\,\text{K)}. \tag{33}$$

In the last line $a_0/a=1/(T-T_0)$ was used. In engineering units the best bias is about 18 kV/cm, the polarization there is 6.1 µC/cm$^2$, and the pyroelectric coefficient is about 150 nC/(cm$^2$ K).

These formulas were tested against a direct search. The equation of state was solved numerically, the temperature derivative was taken by finite differences, and the field was varied until the magnitude of this derivative was largest. At 290, 300, 310 and 330 K the best fields found were 6.53, 18.48, 33.95 and 73.05 kV/cm, within 0.1 per cent of (25) in each case. The numerical output lists these values and points along the curve.

Because the peak is broad, less bias costs little. At 9.2 kV/cm, half the best field, the coefficient is still 135 nC/(cm$^2$ K), or 88 per cent of the maximum. The lower half-height field is 3.8 kV/cm. The upper one is 292 kV/cm, well above a rough breakdown field of 100 kV/cm for such a ceramic, so in this plate the fall beyond the peak could be followed only part of the way, and not down to half height.

### Choosing the temperature is a different problem

The maximum so far was over field at fixed temperature. It moves quickly with temperature, since

$$E_*\propto(T-T_0)^{3/2},\qquad |p|_{\max}\propto(T-T_0)^{-1/2}. \tag{34}$$

Moving from 300 to 290 K halves the distance to $T_0$. The best field falls by a factor $2^{3/2}$, from 18.5 to 6.5 kV/cm, and the peak coefficient rises by $\sqrt2$, from 153 to 217 nC/(cm$^2$ K). In the model the peak grows without limit as $T\to T_0$ while the field needed goes to zero. Mean-field theory for a uniform material cannot be trusted in that limit, where fluctuations and small differences in composition matter.

Suppose instead that the field is fixed and the temperature is varied. Now $a$ is the variable, and (5) gives it as $a=E/P-bP^2$. Then $a+3bP^2=E/P+2bP^2$, and

$$|p|=\frac{a_0P}{E/P+2bP^2}=\frac{a_0P^2}{E+2bP^3}. \tag{35}$$

Differentiating with respect to $P$ at fixed $E$,

$$\frac{d|p|}{dP}=a_0\frac{2P(E+2bP^3)-6bP^4}{(E+2bP^3)^2}
=\frac{2a_0P(E-bP^3)}{(E+2bP^3)^2}. \tag{36}$$

The maximum lies at $E=bP^3$. By (5) this means $aP=0$, hence $T=T_0$. This holds for every $E>0$, because with the field on, the polarization along it varies smoothly through $T_0$. For the bias of 18.5 kV/cm the simple model puts the peak over temperature at 280 K, with a coefficient of 193 nC/(cm$^2$ K). This position is sensitive to terms left out of (1). With the rough sizes assumed near the end of this text, a sixth-order term alone moves it up by about 5 K. A linear drift of $b$ with temperature alone removes the peak: the response then keeps rising as the plate is cooled, at least down to 150 K. With both terms present the peak is again near 280 K, a cancellation that depends on the sizes chosen.

The two conditions cannot hold together at a nonzero field, since the first requires $P^2=a/(3b)$ and the second $a=0$. A plate biased for the best response at its working temperature therefore sits on a slope in temperature. The slope is easy to find. At $P=P_*$ the derivative of (10) with respect to $P$ vanishes, so only the explicit dependence on $a$ remains:

$$\left(\frac{\partial\ln|p|}{\partial T}\right)_{E}
=-\frac{a_0}{a+3bP_*^2}=-\frac{a_0}{2a}=-\frac{1}{2(T-T_0)} . \tag{37}$$

At 20 K above $T_0$ this is a loss of 2.5 per cent of the coefficient per kelvin of warming, with the bias held fixed.

### What the field is best for

The current from a plate of area $A$ at constant bias is $A|p|\,dT/dt$ in magnitude. At a given heating rate it is largest at $E_*$. Other ways of reading the plate lead to other choices.

If the signal is the voltage on a plate whose charge cannot flow away during the measurement, the pyroelectric charge is divided by the capacitance. At fixed dimensions the signal is proportional to

$$\frac{|p|}{\chi}=a_0P, \tag{38}$$

which rises with bias without a maximum as long as $\varepsilon_0$ is negligible beside $\chi$.

If the noise comes from dielectric loss, its mean square current is proportional to the loss conductance, hence to $\chi$ when the loss tangent is constant. The ratio of signal to noise then varies as

$$\frac{|p|}{\sqrt\chi}=a_0P\sqrt\chi=\frac{a_0}{\sqrt{a/P^2+3b}}. \tag{39}$$

This also rises steadily, toward the limit $a_0/\sqrt{3b}$. At $P_*$, where $a/P_*^2=3b$, it has reached $1/\sqrt2$, or 71 per cent, of that limit. Within (1) the bias is then bounded only by breakdown, leakage or a loss tangent that changes with field, none of which is in the free energy. The steady rise itself depends on stopping at fourth order. A term $cP^6/6$ with $c>0$ turns the root in (39) into $\sqrt{a/P^2+3b+5cP^2}$, and the ratio then has a broad maximum at $a=5cP^4$. For the value of $c$ assumed below this lies near 70 kV/cm, under the rough breakdown field. Adding the assumed drift of $b$ as well removes this maximum at fields up to at least 300 kV/cm. The rule "bias to $P^2=a/(3b)$" is a rule for the largest current at fixed temperature and heating rate, in a material described by (1) with constant $b$.

### Two corrections to the free energy

At the polarization of the example the next term of the free energy may not be negligible. Add $cP^6/6$ with $c>0$. The equation of state gains $cP^5$, and the same differentiation as before gives

$$|p|=\frac{a_0P}{a+3bP^2+5cP^4}. \tag{40}$$

The numerator of its derivative is $a+3bP^2+5cP^4-P(6bP+20cP^3)$, so the maximum is at

$$a=3bP^2+15cP^4 . \tag{41}$$

The extra stiffness brings the peak to a smaller polarization.

The coefficient $b$ may also change with temperature. Let $b'=db/dT>0$. Equation (8) then has the further term $b'P^3$, and

$$|p|=\frac{a_0P+b'P^3}{a+3bP^2}. \tag{42}$$

The numerator of the derivative is

$$(a_0+3b'P^2)(a+3bP^2)-6bP(a_0P+b'P^3)$$
$$=a_0a-3(a_0b-ab')P^2+3bb'P^4 . \tag{43}$$

When $b'(T-T_0)<b/3$, this has two positive roots in $P^2$; for a larger drift it has none, and there is no peak. The numerator is positive at $P=0$, so the smaller root is a maximum and the larger one a minimum. The drift adds to the drive, which moves the peak to a higher field. Beyond the second root the response of this model rises again, so the peak is then a local one.

### How far the example's numbers can be trusted

The sizes below are assumed, rough values, chosen to show the scale of each effect. Changes are relative to the 18.5 kV/cm and 153 nC/(cm$^2$ K) of the simple model at 300 K.

- A sixth-order coefficient $c=2\times10^{10}$ V m$^9$/C$^5$ lowers the best field by 10 per cent and the peak by 3 per cent.
- A drift $b'=1\times10^7$ V m$^5$/(C$^3$ K) raises the best field by 12 per cent and the peak by 4 per cent.
- Both together lower the best field by 3 per cent and leave the peak nearly unchanged. This cancellation depends on the sizes chosen.
- A Gaussian spread of the local $T_0$ with standard deviation 5 K, all regions feeling the same field, lowers the best field by 2 per cent and the peak by 1 per cent.
- A value of $b$ larger by a factor 1.5, as might hold for another crystal direction, lowers both by 18 per cent. This follows from (25), where both vary as $b^{-1/2}$.

Switching on the bias also warms the plate. With a rough heat capacity of $3.0\times10^6$ J/(m$^3$ K), (28) gives

$$\Delta T\approx\frac{300\times1.129\times10^6\times(0.0614)^2}{2\times3.0\times10^6}
\approx0.21\ \text{K}. \tag{44}$$

This is about one per cent of the 20 K between the working temperature and $T_0$. It decays once the plate exchanges heat with its surroundings.

### The model beside a real plate

Barium strontium titanate can be given a Curie temperature near room temperature by choice of composition, and a Curie constant near $10^5$ K is of the right order for it. The value of $b$ is much less certain, and the best field inherits that uncertainty. Even its sign needs checking: pure barium titanate has a first-order transition, which in this description means a negative $b$ near the transition. The example therefore assumes a composition with enough strontium to make $b$ positive. Since the strontium content also sets $T_0$, this is not a free choice: it is an assumption about the composition with $T_0$ near 280 K, and it has to be checked against measurement. For comparison, lithium tantalate, a ferroelectric used in pyroelectric detectors without bias, has a coefficient of roughly 20 nC/(cm$^2$ K). The model's larger value comes with a large permittivity, a need for bias and a strong dependence on temperature. The model also assumes that the whole voltage falls across uniform material, which need not hold in a real plate. Suppose a poorly polarizable layer of thickness $t$ and permittivity $\varepsilon_i$ lies in series with a plate of much greater thickness $d$. Continuity of displacement gives a field close to $P/\varepsilon_i$ in the layer, so the voltage divided by $d$ is

$$E_{\rm app}=E+kP=(a+k)P+bP^3,\qquad k=\frac{t}{\varepsilon_id}. \tag{45}$$

If $k$ does not depend on temperature, the earlier derivation holds with $a$ replaced by $a+k$, while $a_0$ stays the same. The best applied field grows by the factor $(1+k/a)^{3/2}$ and the peak falls by the factor $(1+k/a)^{-1/2}$. With $k$ equal to a tenth of $a$, these are a rise of 15 per cent and a loss of 5 per cent. Since $k$ varies as $1/d$, the effect grows as the plate is made thinner. A film held by a substrate is not free of stress either, and needs coefficients measured in that state.

## Computed results

```
INPUTS (rough, barium strontium titanate regime)
Curie constant = 1.0e+05 K
T0 = 280 K, operating T = 300 K
b = 2.0e+09 V m^5/C^3
a0 = 1.1294e+06 V m/(C K)
a at operating T = 2.2588e+07 V m/C
zero-field susceptibility 1/(eps0 a) = 5000
OPTIMUM FROM THE FORMULAS
P* = 6.136 uC/cm2 = 0.06136 C/m2
E* = 18.479 kV/cm = 1.8479e+06 V/m
|p|max = 153.39 nC/(cm2 K) = 1.5339e-03 C/(m2 K)
susceptibility at E* / zero-field value = 0.5000
OPTIMUM BY DIRECT SEARCH: T (K), E (kV/cm), P (uC/cm2), |p| (nC/(cm2 K))
  290  6.53  4.34  216.9
  300  18.48  6.14  153.4
  310  33.95  7.51  125.2
  330  73.05  9.70  97.0
CURVE at operating T: E/E*, E (kV/cm), P (uC/cm2), |p| (nC/(cm2 K)), |p|/|p|max
  0.10  1.85  0.81  40.0  0.261
  0.25  4.62  1.98  89.5  0.584
  0.50  9.24  3.66  134.9  0.880
  1.00  18.48  6.14  153.4  1.000
  2.00  36.96  9.28  141.1  0.920
  4.00  73.92  13.05  118.1  0.770
lower half-height field = 0.2058 E* = 3.80 kV/cm
upper half-height field = 15.7942 E* = 291.87 kV/cm
at fixed field E*, |p| peaks over T at 280.00 K, value 193.3 nC/(cm2 K)
NEGLECTED EFFECTS (assumed rough sizes)
sixth-order coefficient c = 2.0e+10 V m^9/C^5
drift db/dT = 1.0e+07 V m^5/(C^3 K)
spread of T0 = 5 K, direction factor of b = 1.5
effect: best E (kV/cm), change (%), peak |p| (nC/(cm2 K)), change (%)
  sixth-order term: 16.66, -9.8, 149.2, -2.7
  drift of b with T: 20.71, +12.1, 158.9, +3.6
  both together: 17.98, -2.7, 153.7, +0.2
  spread of local T0: 18.08, -2.1, 152.2, -0.8
  b larger by direction factor: 15.09, -18.4, 125.2, -18.4
heat capacity = 3.0e+06 J/(m3 K)
adiabatic rise on applying E* = 0.2104 K (estimate 0.2126 K)
rough breakdown field = 100 kV/cm, E*/breakdown = 0.185
```
